# Frequency sharing when a longitudinal phonon decays into two transverse phonons: verification in Python

```python
"""
Result under test: a longitudinal (L) phonon decaying into two transverse (T)
phonons in an isotropic medium with linear dispersion gives each daughter a
frequency fraction x with (1-r)/2 <= x <= (1+r)/2, where r = vT/vL < 1.
Symbols: f parent frequency, q parent wavevector, k1 and k2 daughter
wavevectors, theta angle between k1 and q, beta angle between k1 and k2.
Dimensionless tests use |q| = 1 and parent frequency = 1, so a T phonon of
wavevector k has frequency r*|k|.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import h, k as k_boltzmann, e as e_charge


def window(r):
    return (1 - r) / 2, (1 + r) / 2


def cos_theta(x, r):
    return (r**2 + 2*x - 1) / (2*r*x)


def cos_beta(x, r):
    return (r**2 - x**2 - (1 - x)**2) / (2*x*(1 - x))


# Test 1: solve frequency conservation along each emission direction.
parent = np.array([1.0, 0.0])
for r in (0.3, 0.6, 0.85):
    fractions = []
    for angle in np.linspace(0, np.pi, 181):
        unit = np.array([np.cos(angle), np.sin(angle)])

        def mismatch(length):
            return r*(length + np.linalg.norm(parent - length*unit)) - 1

        length = brentq(mismatch, 0, 1/r, xtol=1e-14)
        k1 = length*unit
        k2 = parent - k1
        x = r*length
        fractions.append(x)
        opening = k1 @ k2 / np.linalg.norm(k1) / np.linalg.norm(k2)
        assert abs(cos_theta(x, r) - np.cos(angle)) < 1e-9
        assert abs(cos_beta(x, r) - opening) < 1e-9
        assert abs(x - (1 - r**2)/(2*(1 - r*np.cos(angle)))) < 1e-10
    low, high = window(r)
    assert abs(min(fractions) - low) < 1e-10
    assert abs(max(fractions) - high) < 1e-10
    assert np.all(np.diff(fractions) < 0)   # forward highest, backward lowest
    assert abs(cos_theta(0.5, r) - r) < 1e-12

# Test 2: turn the daughters through all opening angles; can the sum equal |q|?
turn = np.linspace(0, np.pi, 2001)
for r in (0.3, 0.6, 0.85, 1.1):
    for x in np.linspace(0.013, 0.987, 150):
        total = np.abs(x/r + (1 - x)/r*np.exp(1j*turn))
        possible = total.min() <= 1 <= total.max()
        low, high = window(r)
        predicted = r < 1 and low <= x <= high
        assert possible == predicted


# Elastic waves of a cubic solid: frequencies (ascending) for wavevectors k.
def branch_frequencies(k, c11, c12, c44):
    matrix = (c12 + c44)*k[..., :, None]*k[..., None, :]
    k_squared = np.sum(k**2, axis=-1)
    for i in range(3):
        matrix[..., i, i] = c11*k[..., i]**2 + c44*(k_squared - k[..., i]**2)
    return np.sqrt(np.clip(np.linalg.eigvalsh(matrix), 0, None))


# Largest daughter fraction over all directions and both T branches.
def largest_fraction(direction, constants):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    side = np.cross(n, [0.3, -0.5, 0.8])
    side /= np.linalg.norm(side)
    other = np.cross(n, side)
    polar, azimuth = np.meshgrid(np.linspace(0, np.pi, 61),
                                 np.linspace(0, 2*np.pi, 36, endpoint=False))
    polar, azimuth = polar.ravel()[:, None], azimuth.ravel()[:, None]
    units = (np.cos(polar)*n + np.sin(polar)*np.cos(azimuth)*side
             + np.sin(polar)*np.sin(azimuth)*other)
    radii = np.linspace(0, 2.2, 101)
    f_parent = branch_frequencies(n, *constants)[2]
    first = (radii[None, :, None]
             * branch_frequencies(units, *constants)[:, None, :]) / f_parent
    k2 = n - radii[None, :, None]*units[:, None, :]
    second = branch_frequencies(k2, *constants) / f_parent
    best = 0.0
    for a in (0, 1):
        for b in (0, 1):
            g = first[..., a] + second[..., b] - 1
            g0, g1 = g[:, :-1], g[:, 1:]
            hit = (g0 < 0) != (g1 < 0)
            t = g0[hit] / (g0[hit] - g1[hit])
            x0, x1 = first[:, :-1, a][hit], first[:, 1:, a][hit]
            x = x0 + t*(x1 - x0)
            best = max(best, x.max(), (1 - x).max())
    return best


# Worked example: rough silicon-like values.
v_l, v_t = 9000.0, 5400.0            # m/s
f_thz = 1.0
r = v_t / v_l
low, high = window(r)

# Test 3: the three-dimensional search recovers the isotropic window.
c11_iso, c44_iso = v_l**2, v_t**2
iso_constants = (c11_iso, c11_iso - 2*c44_iso, c44_iso)
iso_high = largest_fraction((1, 2, 3), iso_constants)
assert abs(iso_high - high) < 1e-3


def wavevector(freq_thz, speed):     # nm^-1
    return 2*np.pi*freq_thz*1e12/speed*1e-9


q = wavevector(f_thz, v_l)
k_high = wavevector(high*f_thz, v_t)
k_low = wavevector(low*f_thz, v_t)
assert abs(k_high - k_low - q) < 1e-12
mev_per_thz = h*1e12/e_charge*1e3

print("Rough silicon-like example")
print(f"vL = {v_l:.0f} m/s, vT = {v_t:.0f} m/s, r = {r:.3f}")
print(f"parent frequency = {f_thz:.2f} THz = {f_thz*mev_per_thz:.3f} meV")
print(f"allowed fraction x: {low:.3f} to {high:.3f}")
print(f"daughter frequency: {low*f_thz:.3f} to {high*f_thz:.3f} THz")
print(f"daughter energy: {low*f_thz*mev_per_thz:.3f} to "
      f"{high*f_thz*mev_per_thz:.3f} meV")
print(f"parent wavevector = {q:.4f} nm^-1")
print(f"forward daughter at upper limit: k = {k_high:.4f} nm^-1")
print(f"backward daughter at lower limit: k = {k_low:.4f} nm^-1")
print("x, angle to parent (deg), angle between daughters (deg):")
for x in (low, 0.3, 0.5, 0.7, high):
    theta = np.degrees(np.arccos(np.clip(cos_theta(x, r), -1, 1)))
    beta = np.degrees(np.arccos(np.clip(cos_beta(x, r), -1, 1)))
    print(f"  {x:.2f}  {theta:6.2f}  {beta:6.2f}")
print(f"3D search, isotropic solid: largest x = {iso_high:.4f}")

# Neglected effect: elastic anisotropy (rough constants of silicon).
c11, c12, c44, density = 166.0, 64.0, 80.0, 2.33    # GPa, g/cm^3
diagonal = branch_frequencies(np.array([1.0, 1.0, 0.0])/np.sqrt(2),
                              c11, c12, c44)
assert abs(diagonal[2]**2 - (c11 + c12 + 2*c44)/2) < 1e-9
assert abs(diagonal[0]**2 - (c11 - c12)/2) < 1e-9
print(f"Anisotropy: C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa, "
      f"density {density:.2f} g/cm^3")
for name, direction in (("[100]", (1, 0, 0)), ("[110]", (1, 1, 0)),
                        ("[111]", (1, 1, 1))):
    n = np.array(direction, float)/np.linalg.norm(direction)
    speeds = 1000*branch_frequencies(n, c11, c12, c44)/np.sqrt(density)
    top = largest_fraction(direction, (c11, c12, c44))
    print(f"  {name}: vT = {speeds[0]:.0f}, {speeds[1]:.0f} m/s, "
          f"vL = {speeds[2]:.0f} m/s, x from {1-top:.2f} to {top:.2f}")

# Neglected effect: bending of the branches, f = f_top*sin(v*k/(2*pi*f_top)).
top_t, top_l = 4.5, 12.0             # THz, rough branch tops


def bent_wavevector(freq_thz, speed, f_top):
    return wavevector(f_top, speed)*np.arcsin(freq_thz/f_top)


def bent_upper_limit(freq_thz):
    def gap(x):
        return (bent_wavevector(x*freq_thz, v_t, top_t)
                - bent_wavevector((1 - x)*freq_thz, v_t, top_t)
                - bent_wavevector(freq_thz, v_l, top_l))
    return brentq(gap, 0.5, 1.0, xtol=1e-13)


assert abs(bent_upper_limit(0.01) - high) < 1e-5
print(f"Bent branches: tops T {top_t:.1f} THz, L {top_l:.1f} THz")
for freq in (f_thz, 3.0):
    edge = bent_upper_limit(freq)
    print(f"  parent {freq:.1f} THz: x from {1-edge:.4f} to {edge:.4f}")

# Neglected effect: umklapp needs |G| <= |q| + |k1| + |k2|.
cell = 0.543                         # nm, rough cubic cell edge of silicon
g_min = 2*np.pi*np.sqrt(3)/cell
k_sum = q + wavevector(f_thz, v_t)
assert k_sum < g_min
print(f"Umklapp: cell edge {cell:.3f} nm, shortest G = {g_min:.2f} nm^-1")
print(f"  largest |q|+|k1|+|k2| = {k_sum:.3f} nm^-1")

# Neglected effect: finite lifetime lets the daughters' sum miss f by d.
trial = 0.01                         # d/f, large enough to test the shift
shifted = r*brentq(lambda s: r*(s + abs(1 - s)) - 1 - trial, 1, 3)
assert abs(shifted - high - trial/2) < 1e-10
lifetime = 1e-5                      # s, rough, anharmonic decay only
width = 1/(2*np.pi*lifetime)         # Hz
print(f"Lifetime {lifetime*1e6:.0f} us (rough, anharmonic decay only): width = {width/1e3:.1f} kHz")
print(f"  shift of upper limit of x = {width/(2*f_thz*1e12):.1e}")


# Temperature: occupation changes the rate, not the window.
def occupation(freq_thz, temperature):
    return 1/np.expm1(h*freq_thz*1e12/(k_boltzmann*temperature))


print("Rate factor 1+n1+n2 (edge split, equal split):")
for temperature in (1.0, 300.0):
    n1 = occupation(low*f_thz, temperature)
    n2 = occupation(high*f_thz, temperature)
    n_half = occupation(f_thz/2, temperature)
    gain_loss = (1 + n1)*(1 + n2) - n1*n2
    assert abs(gain_loss/(1 + n1 + n2) - 1) < 1e-10
    print(f"  {temperature:.0f} K: {1+n1+n2:.5f}, {1+2*n_half:.5f}")

print("all assertions hold")
```

It prints:

```
Rough silicon-like example
vL = 9000 m/s, vT = 5400 m/s, r = 0.600
parent frequency = 1.00 THz = 4.136 meV
allowed fraction x: 0.200 to 0.800
daughter frequency: 0.200 to 0.800 THz
daughter energy: 0.827 to 3.309 meV
parent wavevector = 0.6981 nm^-1
forward daughter at upper limit: k = 0.9308 nm^-1
backward daughter at lower limit: k = 0.2327 nm^-1
x, angle to parent (deg), angle between daughters (deg):
  0.20  180.00  180.00
  0.30   96.38  121.59
  0.50   53.13  106.26
  0.70   25.21  121.59
  0.80    0.00  180.00
3D search, isotropic solid: largest x = 0.8000
Anisotropy: C11, C12, C44 = 166, 64, 80 GPa, density 2.33 g/cm^3
  [100]: vT = 5860, 5860 m/s, vL = 8441 m/s, x from 0.15 to 0.85
  [110]: vT = 4679, 5860 m/s, vL = 9148 m/s, x from 0.16 to 0.84
  [111]: vT = 5103, 5103 m/s, vL = 9372 m/s, x from 0.21 to 0.79
Bent branches: tops T 4.5 THz, L 12.0 THz
  parent 1.0 THz: x from 0.2017 to 0.7983
  parent 3.0 THz: x from 0.2168 to 0.7832
Umklapp: cell edge 0.543 nm, shortest G = 20.04 nm^-1
  largest |q|+|k1|+|k2| = 1.862 nm^-1
Lifetime 10 us (rough, anharmonic decay only): width = 15.9 kHz
  shift of upper limit of x = 8.0e-09
Rate factor 1+n1+n2 (edge split, equal split):
  1 K: 1.00007, 1.00000
  300 K: 39.08199, 25.01727
all assertions hold
```
